# How does the mesh error of a short-circuit current follow from the residual?

I solve the steady drift-diffusion equations of a CdTe solar cell with Galerkin finite elements, and I want the discretisation error of one number, the short-circuit current. I can evaluate the residual of my solution, but I don't know the continuum solution. How does weighting the residual with an adjoint solution give the current error, and with which sign? Can this be derived in two independent ways, and what does each way assume?

## Answer

### Conventions and result

Let $u=(\psi,n,p)$ collect the potential and the electron and hole densities. With diffusivities $D_{n,p}$ and mobilities $\mu_{n,p}$, the particle fluxes are

$$\mathbf F_n=-D_n\nabla n+\mu_n n\nabla\psi,\qquad \mathbf F_p=-D_p\nabla p-\mu_p p\nabla\psi .$$

At short circuit the two contacts carry their equilibrium values of $u$. The rest of the boundary has no normal flux or field. Test functions $v=(v_\psi,v_n,v_p)$ belong to a Hilbert space $V$ and vanish on the contacts. The Poisson and continuity equations then read $A(u)(v)=0$ for all $v\in V$, where

$$A(u)(v)=\int\big[\varepsilon\nabla\psi\cdot\nabla v_\psi-q(p-n+C)v_\psi-\mathbf F_n\cdot\nabla v_n-\mathbf F_p\cdot\nabla v_p+(U-G)(v_n+v_p)\big]\,dV .$$

Here $\varepsilon$ is the permittivity, $q>0$ the elementary charge, $C$ the net donor density, $U$ the recombination rate and $G$ the generation rate.

Take a fixed smooth function $\chi$ equal to 1 on one contact and 0 on the other. The total current is divergence-free, so the current leaving through the first contact is

$$I(u)=q\int(\mathbf F_p-\mathbf F_n)\cdot\nabla\chi\,dV .$$

The Galerkin solution $u_h$ has the same contact values as $u$, so the error $e=u-u_h$ lies in $V$. It satisfies the weak equations on a subspace $V_h\subset V$. Define the residual with a minus sign:

$$R(u_h)(v)=-A(u_h)(v),\qquad R(u_h)(v_h)=0\quad\text{for all }v_h\in V_h. \tag{1}$$

Primes denote Fréchet derivatives with respect to $u$, and the last argument of $A'$ or $A''$ is the test function. The adjoint solution $z\in V$ is defined by

$$A'(u_h)(w,z)=I'(u_h)(w)\quad\text{for all }w\in V. \tag{2}$$

The result to be proved is that, for any $z_h\in V_h$,

$$\boxed{I(u)-I(u_h)=\eta+\rho,\qquad \eta=R(u_h)(z-z_h),\qquad \rho=O(\|e\|^2).} \tag{3}$$

Below, $M_1,M_2,K_1,K_2$ are bounds on the norms of $A',A'',I',I''$, respectively, over the states that each derivation visits.

### Derivation 1: Taylor expansion and duality

Let $A$ and $I$ be twice continuously differentiable along the segment $u_h+se$, $0\le s\le1$. Taylor's theorem with integral remainder gives

$$I(u)-I(u_h)=I'(u_h)(e)+\int_0^1(1-s)\,I''(u_h+se)(e,e)\,ds. \tag{4}$$

Expand the device equations in the same way, with $z$ as the test function:

$$0=A(u)(z)=A(u_h)(z)+A'(u_h)(e,z)+\int_0^1(1-s)\,A''(u_h+se)(e,e,z)\,ds. \tag{5}$$

Since $e\in V$, we may put $w=e$ in (2). The terms linear in the unknown error in (4) and (5) are therefore equal. Subtracting (5) from (4) removes them:

$$I(u)-I(u_h)=R(u_h)(z)+\rho,$$

$$\rho=\int_0^1(1-s)\big[I''(u_h+se)(e,e)-A''(u_h+se)(e,e,z)\big]\,ds. \tag{6}$$

The residual is linear in its test function and vanishes on $V_h$ by (1), so $R(u_h)(z)=R(u_h)(z-z_h)$. Because $\int_0^1(1-s)\,ds=\tfrac12$,

$$|\rho|\le\tfrac12\big(K_2+M_2\|z\|\big)\|e\|^2, \tag{7}$$

which proves (3).

### Derivation 2: switching off a fictitious source

Write $r=R(u_h)$ for the fixed residual functional. By its definition, $u_h$ solves the continuum equations of a device with the additional source $-r$, made of spurious charge and generation. Switch this source off gradually:

$$A(u_t)(v)=-(1-t)\,r(v)\quad\text{for all }v\in V,\qquad 0\le t\le1. \tag{8}$$

Suppose that a continuous branch of solutions joins $u_0=u_h$ to $u_1=u$. Along it, let $A$ and $I$ be twice continuously differentiable, and let $A'(u_t)$ have an inverse of norm at most $\gamma$. The implicit function theorem then makes $u_t$ twice differentiable in $t$. With a dot for $d/dt$, equation (8) gives

$$A'(u_t)(\dot u_t,v)=r(v),\qquad \|\dot u_t\|\le\gamma\|r\|. \tag{9}$$

Each intermediate device has its own adjoint solution:

$$A'(u_t)(w,z_t)=I'(u_t)(w),\qquad \|z_t\|\le\gamma K_1,\qquad z_0=z. \tag{10}$$

Follow the current $j(t)=I(u_t)$. Putting $w=\dot u_t$ in (10) and $v=z_t$ in (9) yields the reciprocity relation

$$\dot j=I'(u_t)(\dot u_t)=A'(u_t)(\dot u_t,z_t)=r(z_t).$$

Integrating from $t=0$ to $t=1$ gives

$$I(u)-I(u_h)=\int_0^1 r(z_t)\,dt. \tag{11}$$

To find how the integrand varies, differentiate (10) at fixed $w$:

$$A'(u_t)(w,\dot z_t)=I''(u_t)(\dot u_t,w)-A''(u_t)(\dot u_t,w,z_t).$$

Now set $w=\dot u_t$. By (9) the left side becomes $r(\dot z_t)=\ddot j$, so

$$\ddot j=I''(u_t)(\dot u_t,\dot u_t)-A''(u_t)(\dot u_t,\dot u_t,z_t).$$

Integrating (11) by parts gives

$$I(u)-I(u_h)=r(z)+\int_0^1(1-t)\,\ddot j\,dt .$$

By (1), $r(z)=r(z-z_h)=\eta$. The remaining integral is $\rho$, and the bounds in (9) and (10) give

$$|\rho|\le\tfrac12\gamma^2\big(K_2+\gamma K_1M_2\big)\|r\|^2. \tag{12}$$

Finally, $r(v)=A(u)(v)-A(u_h)(v)$, so the mean-value inequality along the segment from $u_h$ to $u$ gives $\|r\|\le M_1\|e\|$. Hence $\rho=O(\|e\|^2)$, which proves (3) again.

### What each route assumes

**Both routes** assume a conforming space, matching contact values, and the same $A$ and $I$ for the discrete and continuum problems. Both use the Galerkin property (1) at a single point, to subtract $z_h$. If an unconverged iteration or a quadrature rule violates (1), the term $R(u_h)(z_h)$ must be added to (3). The $O(\|e\|^2)$ statement holds under refinement if the prefactor in (7), or that in (12) together with $M_1$, stays bounded as the mesh changes.

**Route 1** assumes smoothness on the straight segment and the existence of one adjoint solution, at $u_h$. It does not invert the linearised equations at intermediate states. If the device has several solutions, it applies to each one whose segment meets the smoothness premise. Its bound (7) contains the unknown error.

**Route 2** assumes a connecting branch on which the linearised equations are invertible, which excludes a fold along the branch. It describes the solution at the end of that branch. In return, its bound (12) contains the known residual instead of the error. Converting that bound to $\|e\|^2$ adds the premise $\|A'\|\le M_1$ on the segment.

### A model short-circuit current

Consider a one-sided abrupt junction on a p-type absorber with the compiled static dielectric constant of CdTe, $\varepsilon/\varepsilon_0=$ 10.2 (Rakita 2019). All other parameters are assumed, so the results belong to the model. An acceptor density $N_A$ of 10¹⁵ cm⁻³ and a band bending $V_b$ of 1 V give a depletion width $W=\sqrt{2\varepsilon V_b/(qN_A)}$ of 1062 nm. This layer is taken to collect every carrier generated in it.

Behind it lies a field-free layer of thickness $d=$ 2000 nm, in which excess electrons of density $n$ diffuse with $D=$ 5 cm²/s. Their density vanishes at the depletion edge, and their flux vanishes at the back. They recombine at the saturating rate $U=n/[\tau(1+n/n_s)]$, with $\tau=$ 2 ns and $n_s=$ 10¹² cm⁻³. Choose uniform generation $G=n_s/\tau$, which is 5.00 × 10²⁰ cm⁻³ s⁻¹.

With $u=1+n/n_s$ we have $G-U=G/u$. Measuring $x$ from the depletion edge in units of $d$,

$$-u_{xx}=\frac au,\qquad u(0)=1,\qquad u_x(1)=0,$$

where $a=d^2/(D\tau)=$ 4. The net generation in the layer flows to the junction, so the short-circuit current density has magnitude $J=qG\,[W+d\,I(u)]$, with

$$I(u)=\int_0^1\frac{dx}{u},\qquad A(u)(v)=\int_0^1\Big(u_xv_x-\frac{av}{u}\Big)dx .$$

Take for $V$ the $H^1$ functions vanishing at $x=0$. Both functionals are smooth for positive $u$, so route 1 applies.

**Continuum solution.** The first integral is $u_x^2=2a\ln[u(1)/u]$. Substituting $u=\exp(S^2-\sigma^2)$, with $S^2=\ln u(1)$, and integrating across the layer gives

$$\sqrt{\frac{\pi}{2a}}\,\exp(S^2)\operatorname{erf}S=1,\qquad I(u)=\frac{u_x(0)}{a}=S\sqrt{\frac2a}.$$

Hence $I(u)=$ 0.6026 and $J=$ 18.161 mA/cm².

**Adjoint.** With $\varphi=1+az$, equation (2) becomes

$$\varphi_{xx}=\frac{a\varphi}{u_h^2},\qquad \varphi(0)=1,\qquad \varphi_x(1)=0 .$$

Use $N$ equal linear elements. On an element where $u_h$ has slope $m$, $\varphi$ is a combination of the powers $u_h^{1/2\pm\nu}$, with $\nu=\sqrt{1/4+a/m^2}$. The pieces join with continuous $\varphi$ and $\varphi_x$. Going from $x=1$ towards $x=0$, $|\varphi|$ cannot decrease, so $\varphi$ has the sign of $\varphi(0)$ throughout. It is therefore positive and convex.

**Estimate and remainder.** Let $z_h$ interpolate $z$ at the nodes. The gradient term of the residual then integrates to zero on each element $K$. The Taylor remainder of $1/u$ is $1/u-1/u_h+e/u_h^2=e^2/(u\,u_h^2)$, so (3) and (6) become

$$\eta=\sum_K\int_K\frac{a\,(z-z_h)}{u_h}\,dx,\qquad \rho=\int_0^1\frac{\varphi\,e^2}{u\,u_h^2}\,dx .$$

A convex $z$ lies below its interpolant, so $\eta<0$. Since $\rho>0$, the corrected value $I(u_h)+\eta$ is a lower bound on $I(u)$ in this model.

In the table, $J_h=qG\,[W+d\,I(u_h)]$ and all currents are in mA/cm². The last two columns come from the two integrals above and add up to $J-J_h$.

| $N$ | $J_h$ | $J-J_h$ | $qGd\,\eta$ | $qGd\,\rho$ |
|---|---|---|---|---|
| 1 | 19.144 | -0.98370 | -1.07840 | 0.09470 |
| 2 | 18.415 | -0.25407 | -0.26248 | 0.00841 |
| 4 | 18.227 | -0.06597 | -0.06664 | 0.00066 |

All three meshes overestimate the current. From two to four elements the error falls by a factor of 3.85, while the remainder falls faster, by a factor of 12.7. With four elements, $\eta$ reproduces the error to 1.0%, and the element next to the junction contributes 59% of $\eta$.